# Fermi-Level Pinning by Interface States Across a Vacuum Gap: test program

```python
# Result under test: the pinning slope of a metal-semiconductor barrier,
#   S = d(phi_b)/d(phi_m) = 1 / (1 + e^2 D d / eps0),
# D = interface states per area and energy, d = gap thickness,
# phi_b = E_c - E_F at the interface, phi_m = metal work function.
# The formula is compared with a nonlinear Poisson solution that includes
# depletion, mobile electrons and thermal filling of the interface states.
# Internal units: nm, eV, elementary charge; potentials are electron energies.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import expit

eps0 = sc.epsilon_0 * 1e-9 / sc.e        # e / (V nm)
temperature = 300.0
kT = sc.k * temperature / sc.e

# Chosen interface parameters
D_cm = 1e14                              # 1/(cm^2 eV)
D = D_cm * 1e-14                         # 1/(nm^2 eV)
gap = 0.5                                # nm

# Rough typical values for n-type silicon
eps_r = 11.7
chi = 4.05
band_gap = 1.12
phi_0 = 0.75                             # neutrality level below E_c
Nd_cm = 1e16
Nc_cm = 2.8e19
lattice = 0.543                          # nm
Nd, Nc = Nd_cm * 1e-21, Nc_cm * 1e-21
eps_s = eps_r * eps0
phi_n = kT * np.log(Nc / Nd)             # bulk E_c - E_F

# Grid: metal surface at -gap, semiconductor surface at 0
n_gap, n_semi, length = 10, 1200, 1500.0
t = np.linspace(0, 1, n_semi + 1)
x_semi = length * np.sinh(8 * t) / np.sinh(8)
x = np.concatenate((np.linspace(-gap, 0, n_gap + 1)[:-1], x_semi))
h = np.diff(x)
link = np.where(np.arange(h.size) < n_gap, eps0, eps_s) / h
middle = 0.5 * (x[1:] + x[:-1])
left = np.maximum(np.concatenate(([x[0]], middle)), 0)
right = np.maximum(np.concatenate((middle, [x[-1]])), 0)
volume = right - left                    # semiconductor part of each cell


def solve_bands(phi_m, density, decay=None):
    """Return E_c - E_F on the grid; decay=None puts all states at x=0."""
    if decay is None:
        weight = np.zeros(x.size)
        weight[n_gap] = 1.0
    else:
        weight = np.exp(-left / decay) - np.exp(-right / decay)
    width = np.sqrt(2 * eps_s * (phi_0 - phi_n) / Nd)
    Ec = phi_n + (phi_0 - phi_n) * np.clip(1 - x / width, 0, None) ** 2
    start = phi_m - chi
    Ec[:n_gap] = start + (phi_0 - start) * (x[:n_gap] + gap) / gap
    Ec[0], Ec[-1] = start, phi_n
    for _ in range(300):
        electrons = Nc * np.exp(-Ec / kT)
        Ev = Ec - band_gap
        filled = kT * (np.logaddexp(0, -Ev / kT)
                       - np.logaddexp(0, -Ec / kT))
        excess = density * (filled - (band_gap - phi_0))
        change = density * (expit(-Ev / kT) - expit(-Ec / kT))
        charge = (Nd - electrons) * volume - excess * weight
        slope = electrons / kT * volume + change * weight
        flux = link * np.diff(Ec)
        residual = np.diff(flux) - charge[1:-1]
        band = np.zeros((3, x.size - 2))
        band[0, 1:] = link[1:-1]
        band[1] = -(link[1:] + link[:-1]) - slope[1:-1]
        band[2, :-1] = link[1:-1]
        step = solve_banded((1, 1), band, -residual)
        Ec[1:-1] += np.clip(step, -0.1, 0.1)
        if np.max(np.abs(step)) < 1e-9:
            return Ec
    raise AssertionError("Poisson iteration did not converge")


def barrier(phi_m, density):
    return solve_bands(phi_m, density)[n_gap]


def ratio(density, thickness=gap, permittivity=eps0):
    return density * thickness / permittivity


def depletion_width(phi_b):
    return np.sqrt(2 * eps_s * (phi_b - phi_n - kT) / Nd)


a = ratio(D)
S = 1 / (1 + a)

# Unit check in Hartree atomic units, where eps0 = 1/(4 pi)
bohr = sc.physical_constants["Bohr radius"][0]
hartree = sc.physical_constants["Hartree energy in eV"][0]
D_au = D_cm * 1e4 * bohr**2 * hartree
gap_au = gap * 1e-9 / bohr
a_au = 4 * np.pi * D_au * gap_au
assert abs(a_au / a - 1) < 1e-7

print(f"D = {D_cm:.1e} cm^-2 eV^-1; gap = {gap:.2f} nm")
print(f"D = {D_au:.5f} a.u.; gap = {gap_au:.4f} bohr")
print(f"eps0/e = {eps0:.6f} electrons/(V nm)")
print(f"length eps0/(e^2 D) = {eps0 / D:.5f} nm")
print(f"a = e^2 D d/eps0 = {a:.4f}; from a.u. = {a_au:.4f}")
print(f"pinning slope S = {S:.5f}")
print("Rough n-type silicon inputs:")
print(f"chi = {chi:.2f} eV; band gap = {band_gap:.2f} eV")
print(f"neutrality level below E_c = {phi_0:.2f} eV")
print(f"relative permittivity = {eps_r:.1f}; T = {temperature:.0f} K")
print(f"Nd = {Nd_cm:.1e} cm^-3; Nc = {Nc_cm:.1e} cm^-3")
print(f"kT = {kT:.5f} eV; bulk E_c-E_F = {phi_n:.4f} eV")

# Slopes from Poisson solutions at several densities
print("D (cm^-2 eV^-1), S simple, S with depletion, S Poisson:")
for density_cm in (1e12, 1e13, 1e14, 1e15):
    density = density_cm * 1e-14
    centre = barrier(4.8, density)
    numeric = (barrier(4.85, density) - barrier(4.75, density)) / 0.1
    simple = 1 / (1 + ratio(density))
    extra = eps_s * gap / (eps0 * depletion_width(centre))
    full = 1 / (1 + ratio(density) + extra)
    # 2 percent of the small depletion term covers grid and difference error
    assert abs(1 / numeric - 1 / full) < 0.02 * extra
    assert abs(numeric / simple - 1) < 0.03
    print(f"  {density_cm:.0e}  {simple:.5f}  {full:.5f}  {numeric:.5f}")
    if density_cm == D_cm:
        S_poisson, extra_main = numeric, extra

# Barriers for three work functions
print("phi_m, simple barrier, Poisson barrier, gap drop (eV):")
simple_barriers = []
for phi_m in (4.3, 4.8, 5.3):
    simple = S * (phi_m - chi) + (1 - S) * phi_0
    numeric = barrier(phi_m, D)
    depletion_number = Nd * depletion_width(numeric)
    shift = -S * gap * depletion_number / eps0
    assert abs(numeric - simple - shift) < 1e-4
    simple_barriers.append(simple)
    drop = phi_m - chi - simple
    print(f"  {phi_m:.1f}  {simple:.4f}  {numeric:.4f}  {drop:.4f}")
    print(f"    gap field = {drop / gap * 10:.3f} MV/cm")
    print(f"    excess electrons = {D_cm * (phi_0 - simple):.3e} cm^-2")
print(f"barrier span = {simple_barriers[-1] - simple_barriers[0]:.4f} eV")

# Sizes of neglected effects at phi_m = 4.8 eV
phi_b = barrier(4.8, D)
W = depletion_width(phi_b)
field = Nd * W / eps_s                   # V/nm
lowering = np.sqrt(field / (4 * np.pi * eps_s))
lowering_slope = lowering / (4 * (phi_b - phi_n - kT))
print("Neglected effects at phi_m = 4.8 eV:")
print(f"depletion width = {W:.1f} nm; term in 1/S = {extra_main:.4f}")
print(f"depletion charge = {Nd * W * 1e14:.3e} e/cm^2")
print(f"barrier shift by depletion = {-S * gap * Nd * W / eps0:.5f} eV")
print(f"semiconductor field = {field * 10:.4f} MV/cm")
print(f"image lowering for metal directly on silicon, no gap = {lowering:.4f} eV")
print(f"relative slope loss by image force, no gap = {lowering_slope:.4f}")

metal_length = 0.05                      # rough Thomas-Fermi length behind a sharp metal edge, nm
S_metal = 1 / (1 + ratio(D, gap + metal_length))
print(f"S with {metal_length:.2f} nm Thomas-Fermi penetration behind a sharp metal edge = {S_metal:.4f}")

decay = 0.3                              # rough decay length of states, nm; slope falls at depth but rises at x=0
depth = 2.0
deep = [np.interp(depth, x, solve_bands(p, D, decay)) for p in (4.75, 4.85)]
S_deep = (deep[1] - deep[0]) / 0.1
assert 0 < S_deep < S_poisson
print(f"S at {depth:.1f} nm depth, state decay {decay:.1f} nm = {S_deep:.4f}")

for relative in (2.0, 4.0):
    value = 1 / (1 + ratio(D, gap, relative * eps0))
    print(f"S with gap relative permittivity {relative:.0f} = {value:.4f}")


def decay_constant(position):
    height = 4.8 + (chi + phi_b - 4.8) * position / gap
    return np.sqrt(2 * sc.m_e * height * sc.e) / sc.hbar * 1e-9


transmission = np.exp(-2 * quad(decay_constant, 0, gap)[0])
filling_time = sc.h / sc.e / transmission    # one attempt per h/(1 eV)
assert filling_time < 1e-6
print(f"WKB transmission of vacuum gap at E_F, without image force = {transmission:.2e}")
print(f"rough filling time of states = {filling_time:.1e} s")
atoms = 2 / lattice**2                   # (001) surface atoms per nm^2
print(f"Si(001) surface atoms = {atoms * 1e14:.2e} cm^-2")
print(f"states in band gap per surface atom = {D * band_gap / atoms:.3f}")
print("tests ok")
```

Output:

```
D = 1.0e+14 cm^-2 eV^-1; gap = 0.50 nm
D = 0.07620 a.u.; gap = 9.4486 bohr
eps0/e = 0.055263 electrons/(V nm)
length eps0/(e^2 D) = 0.05526 nm
a = e^2 D d/eps0 = 9.0476; from a.u. = 9.0476
pinning slope S = 0.09953
Rough n-type silicon inputs:
chi = 4.05 eV; band gap = 1.12 eV
neutrality level below E_c = 0.75 eV
relative permittivity = 11.7; T = 300 K
Nd = 1.0e+16 cm^-3; Nc = 2.8e+19 cm^-3
kT = 0.02585 eV; bulk E_c-E_F = 0.2052 eV
D (cm^-2 eV^-1), S simple, S with depletion, S Poisson:
  1e+12  0.91703  0.89804  0.89803
  1e+13  0.52500  0.51878  0.51878
  1e+14  0.09953  0.09930  0.09930
  1e+15  0.01093  0.01093  0.01093
phi_m, simple barrier, Poisson barrier, gap drop (eV):
  4.3  0.7002  0.6980  -0.4502
    gap field = -9.005 MV/cm
    excess electrons = 4.976e+12 cm^-2
  4.8  0.7500  0.7477  0.0000
    gap field = 0.000 MV/cm
    excess electrons = 0.000e+00 cm^-2
  5.3  0.7998  0.7973  0.4502
    gap field = 9.005 MV/cm
    excess electrons = -4.976e+12 cm^-2
barrier span = 0.0995 eV
Neglected effects at phi_m = 4.8 eV:
depletion width = 258.5 nm; term in 1/S = 0.0226
depletion charge = 2.585e+11 e/cm^2
barrier shift by depletion = -0.00233 eV
semiconductor field = 0.0400 MV/cm
image lowering for metal directly on silicon, no gap = 0.0222 eV
relative slope loss by image force, no gap = 0.0107
S with 0.05 nm Thomas-Fermi penetration behind a sharp metal edge = 0.0913
S at 2.0 nm depth, state decay 0.3 nm = 0.0773
S with gap relative permittivity 2 = 0.1810
S with gap relative permittivity 4 = 0.3066
WKB transmission of vacuum gap at E_F, without image force = 1.34e-05
rough filling time of states = 3.1e-10 s
Si(001) surface atoms = 6.78e+14 cm^-2
states in band gap per surface atom = 0.165
tests ok
```
